# Substrate heat capacity and film resistance in single-width three-omega data: a program that tests the result

```python
"""
Result under test: for a line heater on a film on a thick substrate, the
in-phase temperature oscillation in the logarithmic regime is
  Re dT = p/(pi k) * [-ln(u)/2 + 3/2 - gamma + pi k R/(2 b)],
  u = Omega C b^2 / k << 1,
so one heater width fixes k and one combination of C and R, not both.
The first in-phase term that separates them is p/(pi k) * pi u/24.
Symbols: p mean power per length, Omega = 4 pi f (f = current frequency),
b heater half-width, k and C substrate conductivity and volumetric heat
capacity, R film resistance times area, gamma Euler's constant.
Time factor exp(+i Omega t). SI units inside; printed units are labelled.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import least_squares
from scipy.special import kv

GAMMA = np.euler_gamma
PI = np.pi

# Model parameters (round values)
k_sub, c_sub = 100.0, 2.0e6
k_film, c_film, d_film = 1.0, 2.0e6, 50e-9
b_wide, b_narrow = 5e-6, 2e-6
power = 20.0
c_heater, d_heater = 2.5e6, 100e-9
wafer, line_length = 500e-6, 1e-3
sound_speed, temperature = 6000.0, 300.0
noise = 0.3e-3
freq = np.geomspace(1e3, 1e4, 21)
r_film = d_film / k_film
heater_areal = c_heater * d_heater
scale = power / (PI * k_sub)

# Composite Gauss rule for integrals weighted by (sin x / x)^2
edges = np.concatenate(([0.0], np.geomspace(1e-4, PI, 40),
                        PI * np.arange(2, 401)))
g_x, g_w = np.polynomial.legendre.leggauss(12)
half = np.diff(edges) / 2
x = ((edges[:-1] + half)[:, None] + half[:, None] * g_x).ravel()
weight = (half[:, None] * g_w).ravel() * np.sinc(x / PI) ** 2
tail = 1 / (4 * edges[-1] ** 2)  # mean of sin^2 is 1/2 beyond the last edge


def width_integral(u):
    u = np.atleast_1d(u)
    return (weight / np.sqrt(x**2 + 1j * u[:, None])).sum(axis=1) + tail


def simple_rise(f, b, k, c, r):
    """Finite-width heater, semi-infinite substrate, film as a resistance."""
    u = 4 * PI * f * c * b**2 / k
    return power * (width_integral(u) / (PI * k) + r / (2 * b))


def layered_impedance(xi, omega, cf):
    """Surface temperature per unit surface flux at wavenumber xi."""
    bs = np.sqrt(xi**2 + 1j * omega * c_sub / k_sub)
    bf = np.sqrt(xi**2 + 1j * omega * cf / k_film)
    th = np.tanh(bf * d_film)
    return ((1 / (k_sub * bs) + th / (k_film * bf))
            / (1 + k_film * bf * th / (k_sub * bs)))


def layered_rise(f, b, cf, areal):
    """Film with lateral flow and storage; heater storage per area."""
    omega = 4 * PI * f
    z = layered_impedance(x / b, omega[:, None], cf)
    per_power = ((weight * z).sum(axis=1) / b + tail / k_film) / PI
    return power * per_power / (1 + 1j * omega * areal * 2 * b * per_power)


# Test: electrical third harmonic and 2-omega heating amplitude
theta = 2 * PI * np.arange(4096) / 4096
d_rel = 0.01 * np.exp(-0.4j)  # temperature coefficient times complex rise
volt = np.cos(theta) * (1 + (d_rel * np.exp(2j * theta)).real)
assert abs(2 * np.fft.fft(volt)[3] / 4096 - d_rel / 2) < 1e-12
heat = np.cos(theta) ** 2
assert abs(2 * np.fft.fft(heat)[2] / 4096 - heat.mean()) < 1e-12

# Test: time integral of the heat kernel gives the Bessel line source.
# The time contour is turned by -45 degrees so that the integral decays.
y = np.linspace(-20, 10, 30001)
for s in (0.003, 0.2, 1.5):  # s = r^2 Omega C / (4 k)
    kernel = np.exp(-1j * np.exp(y - 0.25j * PI)
                    - s * np.exp(-y + 0.25j * PI))
    line = 0.5 * kernel.sum() * (y[1] - y[0])
    assert abs(line - kv(0, 2 * np.sqrt(1j * s))) < 1e-7

# Test: real-space average of line sources equals the Fourier integral
for u0 in (0.006, 0.06, 0.8):
    root = np.sqrt(1j * u0)
    parts = [quad(lambda a: 2 * (1 - a) * part(kv(0, 2 * a * root)),
                  0, 1, epsabs=1e-10)[0] for part in (np.real, np.imag)]
    assert abs(parts[0] + 1j * parts[1] - width_integral(u0)[0]) < 1e-7

# Test: layered impedance against a finite-volume solution in depth
xi0, om0 = 1 / b_wide, 4 * PI * freq[-1]
n_film = 200
cells = [d_film / n_film] * n_film
depth, h = 0.0, d_film / n_film
while depth < 15 * b_wide:
    cells.append(h)
    depth += h
    h *= 1.02
cells = np.array(cells)
in_film = np.arange(len(cells)) < n_film
kc = np.where(in_film, k_film, k_sub)
cc = np.where(in_film, c_film, c_sub)
res = cells / (2 * kc)
cond = 1 / (res[:-1] + res[1:])
diag = (kc * xi0**2 + 1j * om0 * cc) * cells
diag[:-1] += cond
diag[1:] += cond
diag[-1] += 1 / res[-1]
matrix = np.diag(diag) - np.diag(cond, 1) - np.diag(cond, -1)
source = np.zeros(len(cells), complex)
source[0] = 1
z_volume = np.linalg.solve(matrix, source)[0] + res[0]
z_formula = layered_impedance(xi0, om0, c_film)
assert abs(z_volume / z_formula - 1) < 2e-3  # finite cell size

# Test: logarithmic law and first corrections in both phases
u = 4 * PI * freq * c_sub * b_wide**2 / k_sub
exact = width_integral(u)
log_law = -0.5 * np.log(u) + 1.5 - GAMMA
in_ratio = (exact.real[0] - log_law[0]) / (PI * u[0] / 24)
quad_term = u / 6 * (19 / 12 - GAMMA - 0.5 * np.log(u))
out_ratio = (exact.imag[0] + PI / 4) / quad_term[0]
assert abs(in_ratio - 1) < 0.02 and abs(out_ratio - 1) < 0.02

# Test: moving along the degenerate curve changes only the small term
base = simple_rise(freq, b_wide, k_sub, c_sub, r_film)
r_twin = r_film + b_wide * np.log(2) / (PI * k_sub)
twin = simple_rise(freq, b_wide, k_sub, 2 * c_sub, r_twin)
twin_gap = (twin - base).real
assert abs(twin_gap[0] / (scale * PI * u[0] / 24) - 1) < 0.03

# Doubled C with k and R refitted to the original in-phase data
fit = least_squares(
    lambda q: (simple_rise(freq, b_wide, k_sub * np.exp(q[0]), 2 * c_sub,
                           r_film * q[1]) - base).real / noise,
    [0.0, 1.0], xtol=1e-12, ftol=1e-12, gtol=1e-12)
k_refit, r_refit = k_sub * np.exp(fit.x[0]), r_film * fit.x[1]
misfit = noise * np.sqrt(np.mean(fit.fun**2))
assert misfit < noise / 3
# leakage of the small curved term into k limits this agreement
assert abs((r_refit - r_film) / (r_twin - r_film) - 1) < 0.15


def jacobian(f, b):
    """Complex sensitivities to ln k, ln C and R/r_film."""
    step, columns = 1e-3, []
    for j in range(3):
        ends = []
        for sign in (1, -1):
            q = np.zeros(3)
            q[j] = sign * step
            ends.append(simple_rise(f, b, k_sub * np.exp(q[0]),
                                    c_sub * np.exp(q[1]),
                                    r_film * (1 + q[2])))
        columns.append((ends[0] - ends[1]) / (2 * step))
    return np.array(columns).T


def covariance(jac):
    return noise**2 * np.linalg.inv(jac.T @ jac)


def curved_part(values):
    """Remove the parts constant and linear in ln f."""
    basis = np.column_stack((np.ones(len(freq)), np.log(freq / freq[0])))
    return values - basis @ np.linalg.lstsq(basis, values, rcond=None)[0]


jac = jacobian(freq, b_wide)
cov_in = covariance(jac.real)
sd_in = np.sqrt(np.diag(cov_in))
corr = cov_in[1, 2] / (sd_in[1] * sd_in[2])
sd_formula = 24 * k_sub * noise / (power * np.linalg.norm(curved_part(u)))
# next order in u is not negligible at the top of the window
assert abs(sd_in[1] / sd_formula - 1) < 0.25
sd_low = np.sqrt(covariance(jacobian(freq / 100, b_wide).real)[1, 1])
assert abs(sd_low / (100 * sd_formula) - 1) < 0.03
assert sd_in[1] > 1 and corr > 0.99
slave = b_wide * sd_in[1] / (PI * k_sub * r_film)
assert abs(sd_in[2] / slave - 1) < 0.15
sd_known = np.sqrt(np.diag(covariance(jac.real[:, [0, 2]])))
sd_both = np.sqrt(np.diag(covariance(np.vstack((jac.real, jac.imag)))))
jac_two = np.vstack((jac.real, jacobian(freq, b_narrow).real))
sd_two = np.sqrt(np.diag(covariance(jac_two)))
assert sd_two[1] < sd_in[1] / 10 and sd_two[2] < sd_in[2] / 10

# Two widths: recover R and C from layered data including storage
log_om = np.log(4 * PI * freq)
mean_log = log_om.mean()
slopes, means = [], []
for b in (b_wide, b_narrow):
    data = layered_rise(freq, b, c_film, heater_areal).real
    slope, mean = np.polyfit(log_om - mean_log, data, 1)
    slopes.append(slope)
    means.append(mean)
k_found = -power / (2 * PI * np.mean(slopes))
a_wide, a_narrow = PI * k_found * np.array(means) / power
r_found = (2 / (PI * k_found) * (a_narrow - a_wide
           + np.log(b_narrow / b_wide)) / (1 / b_narrow - 1 / b_wide))
c_found = np.exp(2 * (-0.5 * mean_log + 0.5 * np.log(k_found)
                      - np.log(b_wide) + 1.5 - GAMMA
                      + PI * k_found * r_found / (2 * b_wide) - a_wide))
# limits allow for film spreading, storage and the order-u term
assert abs(r_found / r_film - 1) < 0.05
assert abs(c_found / c_sub - 1) < 0.15

# Neglected effects for the example
static = layered_rise(freq, b_wide, 0.0, 0.0)
storage = layered_rise(freq, b_wide, c_film, heater_areal) - static
c_term = scale * PI * u / 24
rms = lambda v: np.sqrt(np.mean(v**2))
curve_c, curve_s = rms(curved_part(c_term)), rms(curved_part(storage.real))
assert curve_s > 0.3 * curve_c
spread = (static - base).real
bs = np.sqrt(x**2 + 1j * u[0])
decay = np.exp(-2 * bs * wafer / b_wide)
back = scale * abs((weight * 2 * decay / (1 - decay) / bs).sum())
s_mid = (np.arange(20000) + 0.5) * b_wide / 20000
steady = (scale * np.mean(np.arcsinh(line_length / (2 * s_mid)))
          + power * r_film / (2 * b_wide))
free_path = 3 * k_sub / (c_sub * sound_speed)
pen = np.sqrt(k_sub / (4 * PI * freq * c_sub))

print(f"k = {k_sub:.0f} W/(m K), C = {c_sub/1e6:.1f} MJ/(m3 K)")
print(f"film: {d_film*1e9:.0f} nm, {k_film:.1f} W/(m K), "
      f"{c_film/1e6:.1f} MJ/(m3 K)")
print(f"film resistance R = {r_film*1e9:.1f} mm2 K/kW (= 1e-9 m2 K/W)")
print(f"half-widths = {b_wide*1e6:.1f}, {b_narrow*1e6:.1f} um")
print(f"p = {power:.1f} W/m; p/(pi k) = {scale*1e3:.2f} mK")
print(f"current frequency = {freq[0]/1e3:.0f} to {freq[-1]/1e3:.0f} kHz, "
      f"{len(freq)} points")
print(f"noise per point = {noise*1e3:.2f} mK")
print(f"1/|q| = {pen[0]*1e6:.1f} to {pen[-1]*1e6:.1f} um")
print(f"u = {u[0]:.5f} to {u[-1]:.5f}")
print(f"in-phase rise = {base.real[0]*1e3:.2f} to "
      f"{base.real[-1]*1e3:.2f} mK")
print(f"film share of rise = {power*r_film/(2*b_wide)*1e3:.2f} mK")
print(f"measured/predicted order-u term: in-phase {in_ratio:.4f}, "
      f"quadrature {out_ratio:.4f}")
print("-- C doubled --")
print(f"compensating R = {r_twin*1e9:.2f}e-9 m2 K/W")
print(f"in-phase gap = {twin_gap[0]*1e3:.4f} to "
      f"{twin_gap[-1]*1e3:.4f} mK")
print(f"after refit: k = {k_refit:.2f} W/(m K), "
      f"R = {r_refit*1e9:.2f}e-9 m2 K/W")
print(f"rms misfit after refit = {misfit*1e3:.4f} mK")
print("-- standard deviations (linearized) --")
print(f"in-phase, one width: ln k {sd_in[0]:.4f}, ln C {sd_in[1]:.3f}, "
      f"R {100*sd_in[2]:.1f} %")
print(f"ln C from small-u formula = {sd_formula:.3f}")
print(f"correlation of ln C and R = {corr:.5f}")
print(f"C known: ln k {sd_known[0]:.4f}, R {100*sd_known[1]:.2f} %")
print(f"both phases, ideal model: ln C {sd_both[1]:.3f}, "
      f"R {100*sd_both[2]:.2f} %")
print(f"two widths, in-phase: ln C {sd_two[1]:.4f}, "
      f"R {100*sd_two[2]:.2f} %")
print(f"leading-order R error if assumed C is 5 % high = "
      f"{100*b_wide*np.log(1.05)/(PI*k_sub*r_film):.2f} %")
print("-- two-width recovery from layered data with storage --")
print(f"k = {k_found:.2f} W/(m K), R = {r_found*1e9:.2f}e-9 m2 K/W, "
      f"C = {c_found/1e6:.3f} MJ/(m3 K)")
print("-- neglected effects, wide heater --")
print(f"heater layer: {d_heater*1e9:.0f} nm, "
      f"{c_heater/1e6:.1f} MJ/(m3 K)")
print(f"at top frequency, in-phase: order-u term {c_term[-1]*1e3:.4f} mK, "
      f"storage {storage.real[-1]*1e3:.4f} mK")
print(f"rms curved part: order-u term {curve_c*1e3:.4f} mK, "
      f"storage {curve_s*1e3:.4f} mK")
print(f"at top frequency, quadrature: order-u term "
      f"{scale*quad_term[-1]*1e3:.3f} mK, "
      f"storage {storage.imag[-1]*1e3:.3f} mK")
print(f"film lateral flow, in-phase = {spread[0]*1e3:.3f} to "
      f"{spread[-1]*1e3:.3f} mK")
print(f"insulated back of {wafer*1e6:.0f} um wafer = {back*1e6:.3f} uK")
print(f"steady heater rise, middle of {line_length*1e3:.0f} mm line on half-space = {steady:.3f} K; "
      f"over {temperature:.0f} K = {100*steady/temperature:.3f} %")
print(f"grey mean free path at {sound_speed:.0f} m/s = "
      f"{free_path*1e9:.1f} nm; over b = {free_path/b_wide:.4f}")
print("PASS")
```

It prints:

```
k = 100 W/(m K), C = 2.0 MJ/(m3 K)
film: 50 nm, 1.0 W/(m K), 2.0 MJ/(m3 K)
film resistance R = 50.0 mm2 K/kW (= 1e-9 m2 K/W)
half-widths = 5.0, 2.0 um
p = 20.0 W/m; p/(pi k) = 63.66 mK
current frequency = 1 to 10 kHz, 21 points
noise per point = 0.30 mK
1/|q| = 63.1 to 19.9 um
u = 0.00628 to 0.06283
in-phase rise = 320.18 to 247.34 mK
film share of rise = 100.00 mK
measured/predicted order-u term: in-phase 0.9969, quadrature 1.0001
-- C doubled --
compensating R = 61.03e-9 m2 K/W
in-phase gap = 0.0519 to 0.4957 mK
after refit: k = 99.42 W/(m K), R = 60.55e-9 m2 K/W
rms misfit after refit = 0.0378 mK
-- standard deviations (linearized) --
in-phase, one width: ln k 0.0104, ln C 1.707, R 52.5 %
ln C from small-u formula = 1.616
correlation of ln C and R = 0.99996
C known: ln k 0.0030, R 0.46 %
both phases, ideal model: ln C 0.185, R 5.55 %
two widths, in-phase: ln C 0.0085, R 0.10 %
leading-order R error if assumed C is 5 % high = 1.55 %
-- two-width recovery from layered data with storage --
k = 99.77 W/(m K), R = 49.41e-9 m2 K/W, C = 1.971 MJ/(m3 K)
-- neglected effects, wide heater --
heater layer: 100 nm, 2.5 MJ/(m3 K)
at top frequency, in-phase: order-u term 0.5236 mK, storage -0.5851 mK
rms curved part: order-u term 0.0405 mK, storage 0.0324 mK
at top frequency, quadrature: order-u term 1.593 mK, storage -1.170 mK
film lateral flow, in-phase = -0.300 to -0.299 mK
insulated back of 500 um wafer = 0.540 uK
steady heater rise, middle of 1 mm line on half-space = 0.501 K; over 300 K = 0.167 %
grey mean free path at 6000 m/s = 25.0 nm; over b = 0.0050
PASS
```
